# Surface depletion width of n-type GaAs from the unscreened LO line

## Problem

An n-type GaAs (001) wafer with donor density $N=1.0\times10^{18}\ \mathrm{cm^{-3}}$ is studied by Raman backscattering at 300 K with a 514.5 nm laser. Incident and scattered polarizations lie along different in-plane cube axes, for which scattering by the longitudinal optical (LO) phonon is allowed. The surface has lost its conduction electrons down to a depth $d$. This depletion layer gives an LO line at the frequency of undoped GaAs, 292 cm$^{-1}$.

The integrated LO intensity, divided by that of a thick undoped reference measured in the same way, is $R=0.32\pm0.02$. The intensity absorption coefficients are $a_i=8.0\times10^4\ \mathrm{cm^{-1}}$ for the laser light and $a_s=7.5\times10^4\ \mathrm{cm^{-1}}$ for the scattered light, and their sum is uncertain by 10%. How wide is the depletion layer?

Assume a sharp edge: no electrons for $0<z<d$, and the full density $N$ beyond. Both samples have the same reflectivity, absorption, Raman efficiency and light collection, and the light travels nearly along the surface normal.

## First estimate by scaling

Light that produces a detected phonon signal at depth $z$ is absorbed on the way in and on the way out. The relevant coefficient is therefore

$$A=a_i+a_s=1.55\times10^5\ \mathrm{cm^{-1}},\qquad \ell=\frac1A=64.5\ \mathrm{nm}.$$

The reference signal comes from a depth of order $\ell$. If the depletion layer is much thinner than this, it is almost uniformly probed and supplies a fraction of order $d/\ell$. Hence

$$R\sim\frac d\ell,\qquad d\sim R\,\ell=0.32\times64.5\ \mathrm{nm}\approx20.6\ \mathrm{nm}.$$

This neglects the attenuation inside the layer itself.

## Exact solution of the sharp-edge model

**Why the doped bulk is taken as silent at the LO frequency.** A longitudinal wave has its displacement field $D$ parallel to its wavevector. With the electrons included in the permittivity $\varepsilon$, there is no other free charge, so $D=\varepsilon E=0$. A nonzero field $E$ then requires $\varepsilon(\omega)=0$. At long wavelength and without damping,

$$\frac{\varepsilon(\omega)}{\varepsilon_\infty}=\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}-\frac{\omega_p^2}{\omega^2},$$

where $\varepsilon_\infty$ is the high-frequency permittivity, $\omega_{TO}$ the transverse phonon frequency and $\omega_p$ the plasma frequency screened by $\varepsilon_\infty$. Setting this to zero and multiplying by $\omega^2(\omega_{TO}^2-\omega^2)$ gives

$$\omega^2(\omega_{LO}^2-\omega^2)-\omega_p^2(\omega_{TO}^2-\omega^2)=0.$$

Changing the overall sign and collecting powers,

$$P(\omega^2)\equiv\omega^4-(\omega_{LO}^2+\omega_p^2)\,\omega^2+\omega_p^2\omega_{TO}^2=0.$$

For $\omega_p=0$ the nonzero root is $\omega_{LO}$, the line of the depletion layer. With electrons present,

$$P(\omega_{LO}^2)=-\omega_p^2(\omega_{LO}^2-\omega_{TO}^2)<0.$$

Because $P$ is an upward parabola in $\omega^2$, the LO frequency lies strictly between its two roots. With $\omega_{TO}$, $\omega_{LO}$ and $\omega_p$ at 268, 292 and 351 cm$^{-1}$, these coupled modes, called $L_-$ and $L_+$, lie at 243.6 and 386.2 cm$^{-1}$. In this approximation the bulk does not contribute at 292 cm$^{-1}$. The finite Raman wavevector weakens that conclusion, as shown below.

**Why intensities from different depths add.** The incident field decays as $e^{-a_iz/2}$, and the scattered field suffers a factor $e^{-a_sz/2}$ on its way out. Including their phases, the scattering amplitude per unit depth is proportional to

$$g(z)=e^{iqz-Az/2},$$

where $q$ is the sum of the two optical wavevectors in the crystal. Let $u_m(z)$ be a complete orthonormal set of phonon modes in the layer, all with frequencies inside the measured line. Different modes are different final states, so their intensities add:

$$\sum_m\left|\int_0^d g\,u_m\,dz\right|^2
=\int_0^d\!\!\int_0^d g(z)g^*(z')\sum_m u_m(z)u_m^*(z')\,dz\,dz'.$$

Completeness makes the mode sum equal to $\delta(z-z')$, leaving

$$\int_0^d|g(z)|^2dz=\int_0^de^{-Az}\,dz.$$

The phase has dropped out. As a test, an explicit sum over 61 cosine modes, divided by the reference integral, reproduced $R=0.320000$ for the width found below.

**Integration.** Let $C$ contain the laser power, surface transmission, Raman efficiency and collection factor. Then

$$I_{\rm doped}=C\int_0^de^{-Az}dz=\frac CA\left(1-e^{-Ad}\right),$$

$$I_{\rm ref}=C\int_0^\infty e^{-Az}dz=\frac CA.$$

The infinite upper limit requires a reference much thicker than $\ell$. Since $C$ and $A$ are the same in both samples, division gives

$$R=1-e^{-Ad}.$$

Thus $e^{-Ad}=1-R$, and taking the logarithm,

$$\boxed{d=-\frac{\ln(1-R)}{a_i+a_s}}\qquad(0\le R<1).$$

For the measured ratio,

$$Ad=-\ln(0.68)=0.3857,\qquad d=0.3857\times64.52\ \mathrm{nm}=24.9\ \mathrm{nm}.$$

Omitting the return absorption would replace $A$ by $a_i$ and give 48.2 nm, too large by the factor $A/a_i\approx1.94$.

**Uncertainty.** Differentiating at fixed $A$, and then at fixed $R$,

$$\frac{\partial d}{\partial R}=\frac1{A(1-R)},\qquad
\frac{\partial d}{\partial A}=\frac{\ln(1-R)}{A^2}=-\frac dA.$$

The two contributions are

$$\delta d_R=64.52\ \mathrm{nm}\times\frac{0.02}{0.68}=1.90\ \mathrm{nm},$$

$$\delta d_A=0.10\times24.88\ \mathrm{nm}=2.49\ \mathrm{nm}.$$

If they are independent, their squares add, giving 3.1 nm. Within the sharp-edge model, $d=25\pm3$ nm. This error covers $R$ and $A$, but not the assumptions of the model.

## Comparison of the estimate and the solution

Expanding the logarithm shows what scaling left out:

$$d=\ell\left(R+\frac{R^2}{2}+\frac{R^3}{3}+\cdots\right).$$

The scaling estimate is the first term. All later terms are positive, so it is too small: 20.6 nm instead of 24.9 nm, a deficit of 17% relative to the solution. The second term adds $64.5\times0.0512=3.3$ nm and removes most of the difference.

A thicker layer shows where scaling fails. With the same absorption and $R=0.80$, the solution is $d=64.5\times1.609=104$ nm, while scaling gives 52 nm. As $R\to1$, the scaling estimate stops at $\ell$, but the solution grows without limit. The deeper edge then lies where little light returns.

This also determines the favourable range of the method. Put $x=Ad$, so that $1-R=e^{-x}$. At fixed absolute error $\delta R$,

$$\frac{\delta d_R}{d}=\delta R\,\frac{e^x}{x},\qquad
\frac{d}{dx}\frac{e^x}{x}=\frac{e^x(x-1)}{x^2}.$$

The derivative changes from negative to positive at $x=1$, where the relative error is least. For the present absorption this means $d=64.5$ nm. Thinner layers give a weak signal; thicker ones give a nearly saturated ratio.

## Electrostatic reading

In the sharp-edge model the depletion layer contains donor charge density $eN$, and the field vanishes at $z=d$. Gauss's law gives the field magnitude

$$F(z)=\frac{eN(d-z)}{\varepsilon_s},$$

where $\varepsilon_s$ is the static permittivity, 12.9 times that of vacuum. At the surface $F(0)=0.349$ MV/cm. The potential drop is the area of the triangular field profile:

$$V=\int_0^dF\,dz=\frac{F(0)\,d}{2}
=\frac{(0.0349\ \mathrm{V/nm})(24.88\ \mathrm{nm})}{2}=0.434\ \mathrm V.$$

The band bending is therefore 0.434 eV. The line "Sharp-edge band bending" in the numerical output is wrong: a potential already in volts was divided once more by the elementary charge in coulombs. No other printed number uses that value. A smooth electron profile with the same total depleted charge gives 0.470 eV.

## How real GaAs departs from the model

The doping is a realistic high level for n-type GaAs, and the material constants are rough typical values. The ratio $R$ is a chosen input, not a measurement on a named wafer. Several neglected effects can be as large as the 3 nm error above.

**The edge is smooth.** Poisson's equation with Fermi–Dirac electrons was solved for a depleted charge equal to that of a sharp 24.9 nm layer. If each depth contributes in proportion to its missing electron fraction, the Raman formula returns 24.5 nm. A stricter rule accepts only depths where the local long-wavelength $L_+$ mode lies within 5 cm$^{-1}$ of the LO line. The electron density must then be below 0.129 of its bulk value, and the accepted layer is only 17.8 nm thick. Under this rule the Raman width is about 7 nm less than the electrostatic width. The rule is only a rough criterion: at the actual Raman wavevector the line at this density shifts less, and its strength within the band fades gradually as the density rises. The answer thus depends on what the line analysis counts as unscreened.

**The bulk is not perfectly silent.** The Raman wavevector is about 0.10 nm$^{-1}$, large enough for the phonon to excite individual electrons. A Lindhard calculation, without electron collisions, puts the bulk phonon-response peak at 269.5 cm$^{-1}$, rather than at either long-wavelength mode. A fraction $f=0.072$ of the undoped response remains within 5 cm$^{-1}$ of the LO frequency. If all of it is counted as LO signal,

$$R=(1-e^{-Ad})+f e^{-Ad}=1-(1-f)e^{-Ad}.$$

Solving for the exponential and taking the logarithm,

$$d=\ell\ln\frac{1-f}{1-R}=20.1\ \mathrm{nm}.$$

The correction depends on how the line is analysed. In this calculation the leakage is nearly a smooth background across the band, so subtracting a straight line drawn between the band edges removes almost all of it and returns a width of about 25 nm.

**The laser changes the layer.** Holes driven to the surface reduce its negative charge and hence the band bending. For an assumed dark barrier of 0.70 eV, measured from the Fermi level, the calculated dark width is 31.7 nm. At 10 W/cm$^2$, suppose that every absorbed photon delivers one hole to the surface and that electrons return by thermionic emission alone. The barrier then falls to 0.324 eV and the width to 21.7 nm. Incomplete hole collection would make the reduction smaller. So would electron tunnelling, which is not negligible at this doping: a thermionic-field estimate with the same photocurrent gives a barrier of roughly 0.44–0.46 eV and a width of 25–26 nm. The Raman result is therefore the width under illumination; measurements at decreasing laser power can reveal a trend towards the dark value. The trend is slow, however: with thermionic emission alone, a tenfold reduction in power widens the layer by less than 2 nm, and the dark width is approached only near $5\times10^{-6}$ W/cm$^2$. Tunnelling raises this last power to a few times $10^{-3}$ W/cm$^2$. A small change between two powers therefore does not prove that the dark width has been reached.

**The surface field may change the Raman efficiency.** If it raised the efficiency in the layer by 10%, a trial value, $R$ would have to be divided by 1.10 before inversion, giving 22.2 nm. Oblique rays matter much less: at numerical aperture 0.4 the longest path exceeds the normal one by 0.46%.

These corrections do not all have the same sign, and they were estimated separately, so they should not simply be added. For this example, $25\pm3$ nm is the answer to the stated sharp-edge problem. As a statement about a real wafer's electrostatic width, it carries a further model uncertainty of several nanometres.

## Table of computed values

```
Temperature: 300 K
Donor density: 1.00e+18 cm^-3
Effective mass / electron mass: 0.067
Static relative permittivity: 12.9
High-frequency relative permittivity: 10.87
TO frequency: 268 cm^-1
LO frequency: 292 cm^-1
Laser wavelength: 514.5 nm
Stokes wavelength: 522.3 nm
Laser absorption coefficient: 8.00e+04 cm^-1
Stokes absorption coefficient: 7.50e+04 cm^-1
Two-way coefficient A: 1.550e+05 cm^-1
Two-way probing depth 1/A: 64.52 nm
Measured LO ratio R: 0.32
Uncertainty of R: 0.02
Relative uncertainty of A: 10 %
Optical thickness A d: 0.3857
INFERRED DEPLETION WIDTH d: 24.88 nm
Ratio recovered by depth integration: 0.320000
Ratio recovered by phonon-mode sum: 0.320000
Width error from R: 1.90 nm
Width error from A: 2.49 nm
Combined width error: 3.13 nm
A d of least relative error from R: 1.000
False width if return absorption is forgotten: 48.21 nm
Plasma frequency: 351.0 cm^-1
Long-wavelength L- frequency: 243.6 cm^-1
Long-wavelength L+ frequency: 386.2 cm^-1
Sharp-edge band bending: 2710085225939545088.000 eV
Surface field: 0.349 MV/cm
Bulk Fermi level above band edge: 0.0419 eV
Smooth-edge band bending at same charge: 0.470 eV
Apparent width, missing-carrier weighting: 24.50 nm
Half width of accepted LO band: 5 cm^-1
Carrier fraction at LO-band limit: 0.129
Apparent width, LO-band threshold: 17.77 nm
Raman wavevector: 0.1018 nm^-1
Undoped phonon full linewidth: 3 cm^-1
Bulk phonon-response peak: 269.5 cm^-1
Bulk leakage fraction f: 0.0718
Width corrected for bulk leakage: 20.08 nm
Laser irradiance for photovoltage estimate: 10 W/cm^2
Refractive index: 4.2
Surface reflectivity: 0.379
Upper-bound photocurrent: 2.58 A/cm^2
Assumed dark barrier: 0.70 eV
Estimated illuminated barrier: 0.324 eV
Estimated dark width: 31.73 nm
Estimated illuminated width: 21.70 nm
Trial field-induced efficiency gain: 10 %
Width corrected for trial efficiency gain: 22.18 nm
Numerical aperture: 0.4
Largest oblique path excess: 0.46 %
```
